# Equilibrium Radiative Recombination from Measured Absorption: The van Roosbroeck–Shockley Relation: test program

```python
"""Test of the van Roosbroeck-Shockley relation
    R0 = integral dE n^2 E^2 alpha(E) / (pi^2 hbar^3 c^2 [exp(E/kT)-1]).
R0: equilibrium spontaneous radiative recombination rate per volume;
E: photon energy; n: refractive index; alpha: NET interband absorption
coefficient (upward transitions minus stimulated emission); kT: thermal energy.
Internal units are Hartree atomic units: hbar = e = m0 = 4 pi eps0 = 1.
The example uses rough parameters in the regime of GaAs at 300 K.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal

EH = sc.value('Hartree energy in eV')
BOHR_CM = 100 * sc.value('Bohr radius')
TIME_S = sc.value('atomic unit of time')
C = 1 / sc.fine_structure
KB = sc.k / sc.e / EH
PI = np.pi
RATE = 1 / (BOHR_CM**3 * TIME_S)       # volume rate to cm^-3 s^-1
BCOEF = BOHR_CM**3 / TIME_S            # coefficient to cm^3 s^-1


def relative_error(value, reference):
    return abs(value / reference - 1)


def vrs_spectrum(E, alpha, n, kT):
    return n**2 * E**2 * alpha / (PI**2 * C**2 * np.expm1(E / kT))


def einstein_a(E, n, p_squared):
    return 4 * n * E * p_squared / (3 * C**3)


def fermi(x):
    return 1 / (1 + np.exp(x))


def rk4(derivative, y, t_start, t_end, steps):
    h = (t_end - t_start) / steps
    for i in range(steps):
        t = t_start + i * h
        a = derivative(t, y)
        b = derivative(t + h / 2, y + h * a / 2)
        c = derivative(t + h / 2, y + h * b / 2)
        d = derivative(t + h, y + h * c)
        y = y + h * (a + 2 * b + 2 * c + d) / 6
    return y


# --- Photon modes counted in a periodic box with a dispersive index ---
n_ref, gap = 3.6, 1.42 / EH
index_slope = 0.5 * EH                 # 0.5 per eV


def wave_number(E):
    return (n_ref + index_slope * (E - gap)) * E / C


E_mode = 1.46 / EH
box = 2 * PI * 100 / wave_number(E_mode)
squares = np.arange(-106, 107, dtype=np.int32)**2
radius2 = squares[:, None, None] + squares[None, :, None] + squares
E_low, E_high = 0.97 * E_mode, 1.03 * E_mode
r_low, r_high = [wave_number(E) * box / (2 * PI) for E in (E_low, E_high)]
count = 2 * np.count_nonzero((radius2 > r_low**2) & (radius2 <= r_high**2))
del radius2
dE = 1e-4 * E_mode
v_group = 2 * dE / (wave_number(E_mode + dE) - wave_number(E_mode - dE))
mode_flux = count / (box**3 * (E_high - E_low)) * v_group
n_mode = wave_number(E_mode) * C / E_mode
mode_flux_formula = n_mode**2 * E_mode**2 / (PI**2 * C**2)
# finite energy window and lattice-count noise limit the agreement
assert relative_error(mode_flux, mode_flux_formula) < 0.01

# --- Spontaneous rate of one pair from a sum over photon directions ---
cos_t, w_t = np.polynomial.legendre.leggauss(12)
phi = 2 * PI * np.arange(24) / 24
ct, ph = np.meshgrid(cos_t, phi, indexing='ij')
st = np.sqrt(1 - ct**2)
pol1 = np.array([ct * np.cos(ph), ct * np.sin(ph), -st])
pol2 = np.array([-np.sin(ph), np.cos(ph), 0 * ph])
p_vec = np.array([0.3, 0.5j, -0.2])
overlap = sum(abs(np.tensordot(p_vec, e, 1))**2 for e in (pol1, pol2))
angular = np.sum(w_t[:, None] * overlap) * 2 * PI / 24
field2 = 2 * PI / (n_ref**2 * E_mode)  # squared one-photon vector potential
density = n_ref**3 * E_mode**2 / (8 * PI**3 * C**3)
A_modes = 2 * PI * field2 * density * angular
A_formula = einstein_a(E_mode, n_ref, np.sum(abs(p_vec)**2))
assert relative_error(A_modes, A_formula) < 1e-10

# --- Net absorption of a classical pulse in thermally occupied bands ---
ng_gap, ng_mc, ng_mh, ng_n = 0.10 / EH, 0.02, 0.4, 4.0
ng_kT, ng_mu, ng_p2 = 600 * KB, 0.06 / EH, 10 / EH
ng_E, width = 0.13 / EH, 0.0015 / EH
ng_mr = ng_mc * ng_mh / (ng_mc + ng_mh)
pair_E = np.linspace(0.118, 0.142, 241) / EH
k_pair = np.sqrt(2 * ng_mr * (pair_E - ng_gap))
f_c = fermi((ng_gap + k_pair**2 / (2 * ng_mc) - ng_mu) / ng_kT)
f_v = fermi((-k_pair**2 / (2 * ng_mh) - ng_mu) / ng_kT)
p_axis = np.sqrt(ng_p2 / 3)


def pulse(t):
    return 0.01 * width * np.exp(-(t * width)**2 / 2) * np.cos(ng_E * t)


def two_band(t, y):
    g = -1j * pulse(t) * p_axis * np.exp(1j * pair_E * t)
    return np.array([g * y[1], -np.conj(g) * y[0]])


# first index: conduction, valence amplitude; second: start in v, start in c
start = np.zeros((2, 2, len(pair_E)), complex)
start[1, 0] = 1
start[0, 1] = 1
t_end = 6.5 / width
final = rk4(two_band, start, -t_end, t_end, 9500)
up, down = abs(final[0, 0])**2, abs(final[1, 1])**2
weight = k_pair**2 * np.gradient(k_pair) / PI**2 * pair_E
t_fine = np.linspace(-t_end, t_end, 200001)
e_field = -np.gradient(pulse(t_fine), t_fine)
fluence = ng_n * C / (4 * PI) * trapezoid(e_field**2, t_fine)
alpha_gross = np.sum(weight * f_v * (1 - f_c) * up) / fluence
alpha_net = alpha_gross - np.sum(weight * f_c * (1 - f_v) * down) / fluence
joint = k_pair**2 / PI**2 * np.gradient(k_pair, pair_E)
mid = len(pair_E) // 2
emission_direct = (einstein_a(ng_E, ng_n, ng_p2) * joint[mid]
                   * f_c[mid] * (1 - f_v[mid]))
emission_vrs = vrs_spectrum(ng_E, alpha_net, ng_n, ng_kT)
emission_gross = vrs_spectrum(ng_E, alpha_gross, ng_n, ng_kT)
# the finite spectral width of the pulse limits these four agreements
assert relative_error(emission_vrs, emission_direct) < 0.01
gross_over_net = 1 / (1 - np.exp(-ng_E / ng_kT))
assert relative_error(alpha_gross / alpha_net, gross_over_net) < 0.01
emission_boltzmann = (ng_n**2 * ng_E**2 / (PI**2 * C**2)
                      * alpha_gross * np.exp(-ng_E / ng_kT))
assert relative_error(emission_boltzmann, emission_direct) < 0.01
alpha_golden = (4 * PI**2 * ng_p2 / 3 / (ng_n * C * ng_E)
                * joint[mid] * (f_v[mid] - f_c[mid]))
assert relative_error(alpha_net, alpha_golden) < 0.01

# --- The same balance in an interacting many-fermion cluster ---
eye2, sign2 = np.eye(2), np.diag([1.0, -1.0])
lower = np.array([[0.0, 1.0], [0.0, 0.0]])


def annihilator(site):
    result = np.eye(1)
    for j in range(4):
        factor = sign2 if j < site else (lower if j == site else eye2)
        result = np.kron(result, factor)
    return result


v1, v2, c1, c2 = [annihilator(j) for j in range(4)]
num = [a.T @ a for a in (v1, v2, c1, c2)]
hop = 0.2 * v1.T @ v2 + 0.25 * c1.T @ c2
H = 0.1 * num[1] + 1.0 * num[2] + 1.15 * num[3] + hop + hop.T
H += 0.5 * num[0] @ num[1] + 0.6 * num[2] @ num[3]
H += 0.4 * num[0] @ num[2] + 0.3 * num[1] @ num[3]
grand = H - 0.7 * sum(num)
levels, states = np.linalg.eigh(grand)
J = c1.T @ v1 + 0.6 * c2.T @ v2 + 0.3 * c1.T @ v2
J = states.T @ (J + J.T) @ states
cl_kT = 0.6
prob = np.exp(-(levels - levels[0]) / cl_kT)
prob /= prob.sum()
gaps = levels[:, None] - levels[None, :]


def short_pulse(t):
    return 1e-3 * np.exp(-t**2 / 18) * np.cos(t)


def cluster_step(t, U):
    return -1j * short_pulse(t) * (J * np.exp(1j * gaps * t)) @ U


U = rk4(cluster_step, np.eye(16, dtype=complex), -22.5, 22.5, 3000)
work = np.sum(levels * (abs(U)**2 @ prob - prob))
t_cl = np.linspace(-22.5, 22.5, 3001)
spectrum = trapezoid(short_pulse(t_cl) * np.exp(1j * gaps[..., None] * t_cl),
                     t_cl, axis=-1)
drop = np.where(gaps > 0, gaps, 0)     # row: initial upper state
emission_strength = prob[:, None] * J**2
work_from_emission = np.sum(emission_strength * drop * abs(spectrum)**2
                            * np.expm1(drop / cl_kT))
assert relative_error(work, work_from_emission) < 1e-3

# --- Worked example: bands, free pairs, carrier density ---
T = 300.0
kT = KB * T
mc, holes, kane, eps = 0.067, (0.5, 0.08), 25 / EH, 13.0
broad = 0.004 / EH
k = np.linspace(0, 0.2, 20001)
hole_sum = sum(m**1.5 for m in holes)
Nc = 2 * (mc * kT / (2 * PI))**1.5
Nv = 2 * hole_sum * (kT / (2 * PI))**1.5
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
mu = gap / 2 + kT / 2 * np.log(Nv / Nc)
occ_c = fermi((gap + k**2 / (2 * mc) - mu) / kT)
occ_h = [fermi((mu + k**2 / (2 * m)) / kT) for m in holes]
electrons = trapezoid(k**2 / PI**2 * occ_c, k)
hole_density = sum(trapezoid(k**2 / PI**2 * f, k) for f in occ_h)
assert relative_error(electrons, ni) < 1e-4
assert relative_error(hole_density, ni) < 1e-4


def reduced(m):
    return mc * m / (mc + m)


def strength(m):
    """alpha = strength * sqrt(E-gap) / E for free pairs."""
    return 4 * PI**2 * kane / 6 / (n_ref * C) * (2 * reduced(m))**1.5 / (
        2 * PI**2)


u = np.linspace(0, np.sqrt(0.6 / EH), 4001)
E_free = gap + u**2
R_free = [trapezoid(vrs_spectrum(E_free, strength(m) * u / E_free, n_ref, kT)
                    * 2 * u, u) for m in holes]
R_k = sum(trapezoid(k**2 / PI**2 * occ_c * f * einstein_a(
    gap + k**2 / (2 * reduced(m)), n_ref, kane / 2), k)
    for m, f in zip(holes, occ_h))
assert relative_error(sum(R_free), R_k) < 1e-4
B_free = sum(R_free) / ni**2
A_mean = einstein_a(gap + 1.5 * kT, n_ref, kane / 2)
B_closed = sum(m**1.5 / hole_sum * A_mean / 2
               * (2 * PI / ((mc + m) * kT))**1.5 for m in holes)
assert relative_error(B_free, B_closed) < 1e-4

# --- Model spectrum with excitons, standing in for a measured alpha ---
E = np.arange(1.34, 1.8001, 0.0005) / EH
excess = (np.arange(1800) + 0.5) * 0.00025 / EH


def gaussian(x):
    return np.exp(-x**2 / (2 * broad**2)) / (np.sqrt(2 * PI) * broad)


kernel = gaussian(E[:, None] - gap - excess) * (excess[1] - excess[0])
alpha = np.zeros_like(E)
for m in holes:
    ry = reduced(m) / (2 * eps**2)
    continuum = 2 * PI * np.sqrt(ry) / -np.expm1(-2 * PI * np.sqrt(ry / excess))
    shape = kernel @ continuum
    for j in range(1, 51):
        shape += 4 * PI * ry**1.5 / j**3 * gaussian(E - gap + ry / j**2)
    alpha += strength(m) * shape / E
emission = vrs_spectrum(E, alpha, n_ref, kT)
R0 = trapezoid(emission, E)
B = R0 / ni**2


def contact_sum(ry, coulomb):
    """Thermal, energy-weighted pair density at contact on a radial grid."""
    h, size = 0.01, 1000
    r = h * np.arange(1, size + 1)
    e, vec = eigh_tridiagonal(2 / h**2 - coulomb * 2 / r,
                              -np.ones(size - 1) / h**2)
    slope = vec[0] / (h - coulomb * h**2)
    return np.sum(slope**2 * (gap + ry * e) * np.exp(-ry * e / kT))


R_contact = 0
enhancements = []
for m, R_band in zip(holes, R_free):
    ry = reduced(m) / (2 * eps**2)
    enhancements.append(contact_sum(ry, 1) / contact_sum(ry, 0))
    R_contact += R_band * enhancements[-1]
broadening_factor = np.exp(broad**2 / (2 * kT**2))
# radial and spectral grids limit the agreement
assert relative_error(R0, R_contact * broadening_factor) < 0.01

# --- Size of effects left out of the example ---
urbach = 0.007 / EH
log_slope = np.gradient(np.log(alpha), E)
join = np.where(log_slope >= 1 / urbach)[0][-1]
alpha_tail = alpha.copy()
alpha_tail[:join] = np.maximum(
    alpha[:join], alpha[join] * np.exp((E[:join] - E[join]) / urbach))
tail_factor = trapezoid(vrs_spectrum(E, alpha_tail, n_ref, kT), E) / R0

nonpar = 0.6 * EH                      # 0.6 per eV
kin = k**2 / (2 * mc)
kin_np = (np.sqrt(1 + 4 * nonpar * kin) - 1) / (2 * nonpar)


def b_relative(kinetic):
    rate = sum(trapezoid(k**2 * einstein_a(gap + kinetic + k**2 / (2 * m),
                                           n_ref, kane / 2)
                         * np.exp(-(kinetic + k**2 / (2 * m)) / kT), k)
               for m in holes)
    return rate / trapezoid(k**2 * np.exp(-kinetic / kT), k)


nonpar_factor = b_relative(kin_np) / b_relative(kin)
shifted = np.interp(E + 0.005 / EH, E, alpha)
shift_factor = trapezoid(vrs_spectrum(E, shifted, n_ref, kT), E) / R0
warm_factor = trapezoid(vrs_spectrum(E, alpha, n_ref, KB * (T + 1)), E) / R0
thermal = E < gap + 5 * kT
kappa_ratio = np.max(alpha[thermal] * C / (2 * E[thermal] * n_ref))
peak = np.argmax(emission)
below = E <= gap
share_below = trapezoid(emission[below], E[below]) / R0
doping = 1e16 * BOHR_CM**3
nm = BOHR_CM * 1e7


def debye(density):
    return np.sqrt(eps * kT / (4 * PI * density)) * nm


spectral = RATE / EH
print('TESTS')
print(f'box modes counted in window (2 polarizations): {count}')
print(f'mode density x speed, count/formula: {mode_flux/mode_flux_formula:.4f}')
print(f'group index / index at 1.46 eV: {C/v_group/n_mode:.3f}')
print(f'narrow-gap test: gap {ng_gap*EH:.2f} eV, photon {ng_E*EH:.2f} eV, '
      f'T {ng_kT/KB:.0f} K')
print(f'  net alpha from pulse: {alpha_net/BOHR_CM:.1f} cm^-1')
print(f'  gross alpha from pulse: {alpha_gross/BOHR_CM:.1f} cm^-1')
print(f'  direct emission: {emission_direct*spectral:.4e} cm^-3 s^-1 eV^-1')
print(f'  from net alpha: {emission_vrs*spectral:.4e} cm^-3 s^-1 eV^-1')
print(f'  gross alpha misused, ratio to direct: '
      f'{emission_gross/emission_direct:.4f}')
print(f'interacting cluster, absorbed/predicted: {work/work_from_emission:.6f}')
print(f'free pairs, relation / k-space sum: {sum(R_free)/R_k:.6f}')
print(f'Coulomb R0, spectrum / radial solution: '
      f'{R0/(R_contact*broadening_factor):.4f}')
print('EXAMPLE INPUTS (rough, GaAs regime)')
print(f'T {T:.0f} K, kT {kT*EH*1000:.2f} meV, gap {gap*EH:.2f} eV, '
      f'index {n_ref:.1f}')
print(f'masses/m0: electron {mc}, heavy hole {holes[0]}, light hole {holes[1]}')
print(f'Kane energy {kane*EH:.0f} eV, static permittivity {eps:.0f}, '
      f'broadening {broad*EH*1000:.0f} meV')
print('EXAMPLE RESULTS')
for ev in (1.40, 1.42, 1.45, 1.50, 1.60):
    print(f'alpha at {ev:.2f} eV: {np.interp(ev/EH, E, alpha)/BOHR_CM:.3e} cm^-1')
for name, m, s in zip(('heavy', 'light'), holes, enhancements):
    print(f'{name}-hole exciton: binding {reduced(m)/(2*eps**2)*EH*1000:.2f} meV, '
          f'radius {eps/reduced(m)*nm:.1f} nm, rate factor {s:.3f}')
print(f'emission peak: {E[peak]*EH:.4f} eV = '
      f'{sc.h*sc.c/sc.e*1e9/(E[peak]*EH):.1f} nm')
print(f'share of photons emitted below gap: {share_below:.3f}')
print(f'R0: {R0*RATE:.3e} cm^-3 s^-1')
print(f'intrinsic density: {ni/BOHR_CM**3:.3e} cm^-3')
print(f'B with Coulomb attraction: {B*BCOEF:.3e} cm^3 s^-1')
print(f'B for free pairs: {B_free*BCOEF:.3e} cm^3 s^-1 '
      f'(closed form {B_closed*BCOEF:.3e})')
print(f'mean free-pair A: {A_mean/TIME_S:.3e} s^-1')
print(f'radiative lifetime at 1e16 cm^-3: {TIME_S/(B*doping)*1e9:.1f} ns')
print('EFFECTS LEFT OUT')
print(f'R0 factor, {urbach*EH*1000:.0f} meV exponential tail: {tail_factor:.3f}')
print(f'free-pair B factor, nonparabolicity {nonpar/EH:.1f} eV^-1: '
      f'{nonpar_factor:.3f}')
print(f'R0 factor, spectrum shifted down 5 meV: {shift_factor:.3f}')
print(f'R0 factor, 1 K warmer with alpha fixed: {warm_factor:.3f}')
print(f'screening length at 1e16, 1e17 cm^-3: {debye(doping):.1f}, '
      f'{debye(10*doping):.1f} nm')
print(f'electron density/Nc at 1e16, 1e17 cm^-3: {doping/Nc:.3f}, '
      f'{10*doping/Nc:.3f}')
print(f'largest kappa/n up to 5 kT above gap: {kappa_ratio:.4f}')
print(f'absorption length at emission peak: {BOHR_CM/alpha[peak]*1e4:.2f} um')
print(f'escape-cone fraction, one face to air: '
      f'{(1-np.sqrt(1-1/n_ref**2))/2:.4f}')
print('finished without a failed check')
```

It prints:

```
TESTS
box modes counted in window (2 polarizations): 1814236
mode density x speed, count/formula: 1.0012
group index / index at 1.46 eV: 1.202
narrow-gap test: gap 0.10 eV, photon 0.13 eV, T 600 K
  net alpha from pulse: 2429.6 cm^-1
  gross alpha from pulse: 2643.4 cm^-1
  direct emission: 2.2865e+25 cm^-3 s^-1 eV^-1
  from net alpha: 2.2867e+25 cm^-3 s^-1 eV^-1
  gross alpha misused, ratio to direct: 1.0881
interacting cluster, absorbed/predicted: 0.999997
free pairs, relation / k-space sum: 1.000000
Coulomb R0, spectrum / radial solution: 0.9993
EXAMPLE INPUTS (rough, GaAs regime)
T 300 K, kT 25.85 meV, gap 1.42 eV, index 3.6
masses/m0: electron 0.067, heavy hole 0.5, light hole 0.08
Kane energy 25 eV, static permittivity 13, broadening 4 meV
EXAMPLE RESULTS
alpha at 1.40 eV: 5.341e+00 cm^-1
alpha at 1.42 eV: 1.184e+04 cm^-1
alpha at 1.45 eV: 1.138e+04 cm^-1
alpha at 1.50 eV: 1.307e+04 cm^-1
alpha at 1.60 eV: 1.517e+04 cm^-1
heavy-hole exciton: binding 4.76 meV, radius 11.6 nm, rate factor 4.780
light-hole exciton: binding 2.94 meV, radius 18.9 nm, rate factor 3.384
emission peak: 1.4165 eV = 875.3 nm
share of photons emitted below gap: 0.292
R0: 6.207e+03 cm^-3 s^-1
intrinsic density: 2.395e+06 cm^-3
B with Coulomb attraction: 1.082e-09 cm^3 s^-1
B for free pairs: 2.473e-10 cm^3 s^-1 (closed form 2.473e-10)
mean free-pair A: 1.899e+09 s^-1
radiative lifetime at 1e16 cm^-3: 92.4 ns
EFFECTS LEFT OUT
R0 factor, 7 meV exponential tail: 1.154
free-pair B factor, nonparabolicity 0.6 eV^-1: 0.979
R0 factor, spectrum shifted down 5 meV: 1.205
R0 factor, 1 K warmer with alpha fixed: 1.203
screening length at 1e16, 1e17 cm^-3: 43.1, 13.6 nm
electron density/Nc at 1e16, 1e17 cm^-3: 0.023, 0.230
largest kappa/n up to 5 kT above gap: 0.0252
absorption length at emission peak: 0.83 um
escape-cone fraction, one face to air: 0.0197
finished without a failed check
```
